\section*{Spin fluctuations at the Curie point: amplitude, volume strain, Mohn--Wohlfarth formula}

\subsection*{1. Premises and conventions}

The system is a yttrium--iron or yttrium--cobalt intermetallic, modelled as follows.

\begin{enumerate}
\item The $N$ transition-metal atoms are equivalent and carry all the magnetic moment. Energies, moments and volumes are counted per transition-metal atom, and $N\to\infty$.
\item The moment of atom $i$ is a classical vector $\boldsymbol\mu_i=M\hat z+\mathbf m_i$ with $\sum_i\mathbf m_i=0$. Its length is free to vary. $M$ is the bulk moment and $\mathbf m_i$ the fluctuation.
\item The energy functional is
\begin{equation}
\mathcal H=\sum_i\Big[\frac a2\mu_i^2+\frac b4\mu_i^4\Big]+\frac12\sum_{\mathbf q}Cq^2|\mathbf m_{\mathbf q}|^2-NhM ,
\label{H}
\end{equation}
with $a<0$, $b>0$, $C>0$ and $\mathbf m_{\mathbf q}=N^{-1/2}\sum_i e^{-i\mathbf q\cdot\mathbf r_i}\mathbf m_i$. The field $h$ is in tesla, so that $hM$ is an energy.
\item The wave vectors fill a sphere of radius $q_c$ holding $N$ modes per Cartesian component. The mode $\mathbf q=0$ is excluded by $\sum_i\mathbf m_i=0$; it is one mode in $N$ and drops out of averages as $N\to\infty$.
\item The free energy is taken from the best Gaussian trial distribution of the modes (Gibbs--Bogoliubov variational principle). Different wave vectors, apart from the conjugate pairs $\pm\mathbf q$, and different Cartesian components are independent in it.
\item The Curie temperature $T_c$ is the lower end of the temperature range in which the zero-field paramagnetic solution has a positive inverse susceptibility.
\end{enumerate}

Write $s_\alpha=\langle m_{i\alpha}^2\rangle$ for one component, and
\begin{equation}
\langle m^2\rangle=s_x+s_y+s_z
\label{conv}
\end{equation}
for the sum over all three. In Sections 2 to 5 the coefficient $a$ does not depend on temperature. Section 6 lifts this restriction.

\subsection*{2. The state at $T=0$}

At $T=0$ the free energy is the energy. For $h=0$ the gradient term in \eqref{H} is smallest, namely zero, for a uniform state. The local term is smallest where $a\mu+b\mu^3=0$ with $\mu\neq0$. Both minima are reached together by
\begin{equation}
M_0^2=\frac{|a|}{b},\qquad \langle m^2\rangle=0 .
\label{M0}
\end{equation}
The inverse differential susceptibility of this state is the curvature of the local energy at $M_0$:
\begin{equation}
\frac1{\chi_0}=a+3bM_0^2=-|a|+3|a|=2|a| .
\label{chi0}
\end{equation}
Here $\chi_0=dM/dh$ is per atom, and $M_0^2/\chi_0$ is an energy.

\subsection*{3. Gaussian averages}

The square of the local moment is
\begin{equation}
\mu^2=(M+m_z)^2+m_x^2+m_y^2,\qquad \langle\mu^2\rangle=M^2+s_x+s_y+s_z .
\label{mu2}
\end{equation}
For the fourth power use $\langle\mu^4\rangle=\langle\mu^2\rangle^2+\mathrm{Var}(\mu^2)$. The three terms of $\mu^2$ are independent, so their variances add.

A centred Gaussian variable has $\langle m^4\rangle=3s^2$, hence $\mathrm{Var}(m^2)=2s^2$. Its third moment vanishes, so the cross term in the longitudinal part drops out:
\begin{equation}
\mathrm{Var}\big[(M+m_z)^2\big]=\mathrm{Var}(2Mm_z+m_z^2)=4M^2s_z+2s_z^2 .
\end{equation}
Adding the three variances gives
\begin{equation}
\langle\mu^4\rangle=\Big(M^2+\sum_\alpha s_\alpha\Big)^2+2\sum_\alpha s_\alpha^2+4M^2s_z .
\label{mu4}
\end{equation}
The mean local energy is therefore
\begin{equation}
\langle f\rangle=\frac a2\Big(M^2+\sum_\alpha s_\alpha\Big)+\frac b4\langle\mu^4\rangle .
\label{f}
\end{equation}

\subsection*{4. Variational equations and the three-fifths rule}

Let $S_{\mathbf q\alpha}=\langle|m_{\mathbf q\alpha}|^2\rangle$. Parseval's theorem gives
\begin{equation}
s_\alpha=\frac1N\sum_{\mathbf q}S_{\mathbf q\alpha}.
\label{pars}
\end{equation}

A real Gaussian variable of variance $v$ has entropy $\frac12k_B\ln v$ plus a constant. The modes $\mathbf q$ and $-\mathbf q$ are complex conjugates. Together they hold two real variables, each of variance $S_{\mathbf q\alpha}/2$ when the mode is normalised to $\langle|m_{\mathbf q\alpha}|^2\rangle=S_{\mathbf q\alpha}$. The pair contributes $k_B\ln S_{\mathbf q\alpha}$, which is one half of this per wave vector.

The trial free energy per atom is then, up to a term independent of $M$ and $S_{\mathbf q\alpha}$,
\begin{equation}
\Phi=\langle f\rangle-hM+\frac1{2N}\sum_{\mathbf q\alpha}\Big[Cq^2S_{\mathbf q\alpha}-k_BT\ln S_{\mathbf q\alpha}\Big].
\label{Phi}
\end{equation}

\paragraph{Variances.} Set $\partial\Phi/\partial S_{\mathbf q\alpha}=0$. By \eqref{pars}, $\langle f\rangle$ depends on $S_{\mathbf q\alpha}$ through $s_\alpha$, with $\partial s_\alpha/\partial S_{\mathbf q\alpha}=1/N$. Hence
\begin{equation}
S_{\mathbf q\alpha}=\frac{k_BT}{r_\alpha+Cq^2},\qquad r_\alpha=2\frac{\partial\langle f\rangle}{\partial s_\alpha}.
\label{S}
\end{equation}

\paragraph{Equation of state.} Set $\partial\Phi/\partial M=0$. From \eqref{mu4} and \eqref{f},
\begin{equation}
h=M\big[a+b(M^2+3s_z+s_x+s_y)\big].
\label{eos}
\end{equation}
A longitudinal fluctuation enters with weight 3 and each transverse one with weight 1.

\paragraph{Paramagnetic state.} For $h\to0$ and $M\to0$ take the isotropic solution $s_x=s_y=s_z=s$. Equation \eqref{eos} gives
\begin{equation}
\frac1\chi=a+5bs .
\label{chi}
\end{equation}
The stiffness in \eqref{S} follows from
\begin{equation}
r=2\Big[\frac a2+\frac b4(2\cdot3s+4s)\Big]=a+5bs=\frac1\chi .
\label{r}
\end{equation}
The same quantity governs the uniform response and the fluctuations at finite $q$.

\paragraph{End of the paramagnetic range.} Let
\begin{equation}
D(r)=\frac1N\sum_{\mathbf q}\frac1{r+Cq^2}.
\end{equation}
Equations \eqref{pars}, \eqref{S} and \eqref{r} combine into one condition for $r$:
\begin{equation}
G(r)\equiv r-a-5b\,k_BT\,D(r)=0 .
\label{G}
\end{equation}
$D$ decreases with $r$, so $G$ increases with $r$, and it grows without bound. A root $r>0$ therefore exists if and only if $G(0)<0$, that is, if
\begin{equation}
5b\,k_BT\,D(0)>|a| .
\label{cond}
\end{equation}
The left side is proportional to $T$. The condition holds above one temperature and fails below it; this temperature is $T_c$. As $T\to T_c$ from above, $r\to0$, and \eqref{chi} gives $s=|a|/(5b)$. With \eqref{M0},
\begin{equation}
\boxed{\;s(T_c)=\frac{M_0^2}5,\qquad \langle m^2\rangle_{T_c}=3s(T_c)=\frac35M_0^2\;}
\label{35}
\end{equation}
The bulk moment of this state is zero, yet its mean square local moment is three fifths of the value at $T=0$. Neither $C$ nor $q_c$ enters the ratio.

\subsection*{5. Magnetovolume effect}

Let $\omega$ be the uniform relative volume change, measured from the volume the crystal would have with all $\boldsymbol\mu_i=0$. Add to \eqref{H} the elastic energy and the lowest coupling that is linear in $\omega$ and even in the moments:
\begin{equation}
\Delta\mathcal H=\sum_i\Big[\frac12Kv\,\omega^2-g\,\omega\,\mu_i^2\Big].
\label{el}
\end{equation}
$K$ is the bulk modulus and $v$ the volume per transition-metal atom. $K$, $v$ and $g$ are taken as independent of temperature, and the external pressure is zero. The ordinary thermal expansion of the lattice is outside this functional.

Averaging \eqref{el} and setting the derivative with respect to $\omega$ to zero gives, with \eqref{mu2},
\begin{equation}
\omega=\frac g{Kv}\big(M^2+\langle m^2\rangle\big).
\label{omega}
\end{equation}
The coupling shifts $a$ by $-2g\omega$, which is of order $g^2$. To first order in $g$ the moments in \eqref{omega} are those of the uncoupled problem, and this order is kept here. Insert \eqref{M0} and \eqref{35}:
\begin{equation}
\omega(0)=\frac{gM_0^2}{Kv},\qquad \omega(T_c)=\frac35\,\omega(0),\qquad
\frac{\omega(0)-\omega(T_c)}{\omega(0)}=\frac25 .
\label{25}
\end{equation}
Between $T=0$ and the paramagnetic state at $T_c$ the magnetic strain loses two fifths of its initial value. If the fluctuations were left out, \eqref{omega} would give $\omega=0$ in the paramagnetic state and the whole strain would be lost.

\subsection*{6. Stoner excitations}

Electron--hole excitations make $a$ depend on temperature. Take a rigid band with density of states $\rho(E)$ per spin and per atom, smooth near the Fermi energy $E_F$, and an exchange energy $-\frac12IM^2$. The curvature of the energy at $M=0$ is
\begin{equation}
a(T)=\frac1{2\mu_B^2\,\bar\rho(T)}-I,\qquad \bar\rho(T)=\int\rho(E)\Big(-\frac{\partial n_F}{\partial E}\Big)dE ,
\label{aT}
\end{equation}
because a field $h$ shifts the two spin bands by $2\mu_Bh$ against each other and moves $2\mu_Bh\bar\rho$ into the difference of the spin populations.

The Sommerfeld expansion to order $T^2$ has two parts. Conservation of the electron number moves the chemical potential $\zeta$, and the thermal window samples the curvature of $\rho$:
\begin{equation}
\zeta-E_F=-\frac{\pi^2}6(k_BT)^2\frac{\rho'}\rho,\qquad
\bar\rho=\rho+\rho'(\zeta-E_F)+\frac{\pi^2}6(k_BT)^2\rho'' .
\end{equation}
All functions on the right are taken at $E_F$. Combining the two relations,
\begin{equation}
\bar\rho=\rho+\frac{\pi^2}6(k_BT)^2\Big(\rho''-\frac{\rho'^2}\rho\Big).
\label{rhobar}
\end{equation}
Expanding $1/\bar\rho$ to the same order gives $a(T)=a+\gamma T^2$ with
\begin{equation}
\gamma=\frac{\pi^2k_B^2}{12\mu_B^2\rho}\Big[\Big(\frac{\rho'}\rho\Big)^2-\frac{\rho''}\rho\Big].
\end{equation}
From here on $a$ without an argument is the value at $T=0$. Take a band with $\gamma>0$ and define $T_S=(|a|/\gamma)^{1/2}$. Then
\begin{equation}
a(T)=-|a|\Big(1-\frac{T^2}{T_S^2}\Big).
\label{aS}
\end{equation}
Without fluctuations the paramagnetic inverse susceptibility is $a(T)$, which vanishes at $T_S$. So $T_S$ is the Stoner Curie temperature. The form \eqref{aS} is used up to $T_c$, and $b$ and $C$ are kept constant.

\subsection*{7. The fluctuation temperature}

Replace $a$ by $a(T)$ in \eqref{G}. The condition for a paramagnetic root becomes
\begin{equation}
5b\,k_BT\,D(0)>|a|\Big(1-\frac{T^2}{T_S^2}\Big).
\end{equation}
The left side rises with $T$ and the right side falls, so there is again one threshold. Equality at $T_c$, divided by $|a|=bM_0^2$, reads
\begin{equation}
\frac{T_c^2}{T_S^2}+\frac{5k_BT_cD(0)}{M_0^2}=1 .
\label{pre}
\end{equation}

The average in $D(0)$ runs over the sphere of radius $q_c$:
\begin{equation}
D(0)=\frac3{q_c^3}\int_0^{q_c}\frac{q^2\,dq}{Cq^2}=\frac3{Cq_c^2}.
\label{D0}
\end{equation}
Equation \eqref{pre} thus has the form
\begin{equation}
\frac{T_c^2}{T_S^2}+\frac{T_c}{T_{SF}}=1,\qquad k_BT_{SF}=\frac{M_0^2}{5D(0)}=\frac{Cq_c^2M_0^2}{15}.
\label{TSFgen}
\end{equation}

One more premise is needed to remove $C$ and $q_c$.

\begin{enumerate}
\setcounter{enumi}{6}
\item The harmonic mean of the gradient stiffness $Cq^2$ over the sphere equals the depth of the local instability, $1/D(0)=|a|$.
\end{enumerate}

By \eqref{D0} this means $Cq_c^2=3|a|$. The bare stiffness $a+Cq^2$ at $T=0$ is then negative for $q<q_c/\sqrt3$ and positive beyond. By \eqref{chi0}, $|a|=1/(2\chi_0)$, and \eqref{TSFgen} becomes the Mohn--Wohlfarth formula:
\begin{equation}
\boxed{\;\Big(\frac{T_c}{T_S}\Big)^2+\frac{T_c}{T_{SF}}=1,\qquad k_BT_{SF}=\frac{|a|M_0^2}5=\frac{M_0^2}{10\chi_0}\;}
\label{MW}
\end{equation}
The factor 10 is a product of two parts: 5 comes from the Gaussian average \eqref{chi}, and 2 from $1/\chi_0=2|a|$ together with premise 7.

The positive root of the quadratic equation is
\begin{equation}
T_c=\frac{T_S^2}{2T_{SF}}\left[\sqrt{1+\frac{4T_{SF}^2}{T_S^2}}-1\right].
\label{root}
\end{equation}
Both terms on the left of \eqref{MW} are positive, so $T_c$ lies below $T_S$ and below $T_{SF}$. For $T_S\to\infty$ one finds $T_c\to T_{SF}$; for $T_{SF}\to\infty$, $T_c\to T_S$.

\subsection*{8. Amplitude and strain with both mechanisms}

At $T_c$ the condition $a(T_c)+5bs=0$ now gives
\begin{equation}
\langle m^2\rangle_{T_c}=\frac35M_0^2\Big(1-\frac{T_c^2}{T_S^2}\Big)=\frac35M_0^2\,\frac{T_c}{T_{SF}},
\label{mc}
\end{equation}
where the second form uses \eqref{MW}. The ratio three fifths thus belongs to the limit $T_S\to\infty$. For finite $T_S$ the amplitude at $T_c$ is smaller. By \eqref{omega} the lost fraction of the magnetic strain is
\begin{equation}
L=1-\frac35\,\frac{T_c}{T_{SF}} .
\label{L}
\end{equation}
Since $0<T_c/T_{SF}<1$, this fraction lies between $2/5$ and 1.

\subsection*{9. Numerical illustration}

Take a model compound of composition Y$_2$Fe$_{17}$ with equivalent iron sites and no yttrium moment. All its parameters are assumed, and the results are those of the model:

\begin{itemize}
\item moment at $T=0$: $M_0=2.0\,\mu_B$ per iron atom;
\item Landau coefficient: $|a|\mu_B^2=45$ meV;
\item Stoner temperature: $T_S=1500$ K;
\item bulk modulus: $K=120$ GPa;
\item volume per iron atom: $v=15$ \AA$^3$;
\item magnetovolume coupling: $g\mu_B^2=40$ meV.
\end{itemize}

\paragraph{Temperatures.} Equation \eqref{chi0} gives $\mu_B^2/\chi_0=90.0$ meV. From \eqref{MW}, $k_BT_{SF}=36.0$ meV, or
\begin{equation}
T_{SF}=418\ \mathrm K .
\end{equation}
Equation \eqref{root} then yields
\begin{equation}
T_c=390\ \mathrm K .
\end{equation}
The two terms of the Mohn--Wohlfarth formula are $(T_c/T_S)^2=0.0675$ and $T_c/T_{SF}=0.933$. The fluctuation term is the larger one, so in this model the fluctuations set the Curie temperature more than the Stoner excitations do.

\paragraph{Amplitude.} Equation \eqref{mc} gives $\langle m^2\rangle_{T_c}/M_0^2=0.560$. The root-mean-square local moment at $T_c$ is $1.50\,\mu_B$ per iron atom.

\paragraph{Strain.} From \eqref{omega},
\begin{equation}
\omega(0)=1.42\,\%,\qquad \omega(T_c)=0.797\,\% .
\end{equation}
The lost fraction is $L=0.440$, above the value $2/5$ that holds without Stoner excitations.